# Ion path length with constant nuclear and square-root electronic stopping: a program that tests the result

```python
"""Path length of an ion with constant nuclear and square-root electronic stopping.

Result under test, for -dE/dx = Sn + k*sqrt(E) and starting energy E0:
    R = 2*sqrt(E0)/k - (2*Sn/k**2) * ln(1 + k*sqrt(E0)/Sn)
Sn: nuclear stopping (keV/nm); k: electronic coefficient (keV^0.5/nm);
s = k*sqrt(E0)/Sn: electronic/nuclear stopping at entry;
mu: target mass / ion mass; gamma: largest fractional energy transfer.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def path_closed(E0, Sn, k):
    root = np.sqrt(E0)
    return 2 * root / k - 2 * Sn / k**2 * np.log1p(k * root / Sn)


def path_quadrature(E0, stopping):
    """Integral of dE/stopping(E), with sqrt(E) as integration variable."""
    return quad(lambda u: 2 * u / stopping(u * u), 0, np.sqrt(E0),
                epsabs=1e-13, epsrel=1e-11, limit=300)[0]


# ---------- tests of the closed form ----------
for Sn_t, k_t, E_t in [(0.22, 0.05, 50.0), (1.0, 0.1, 2.0),
                       (0.01, 0.3, 80.0), (0.5, 0.02, 10.0)]:
    direct = quad(lambda E: 1 / (Sn_t + k_t * np.sqrt(E)), 0, E_t,
                  epsabs=1e-12, epsrel=1e-10, limit=300)[0]
    assert abs(path_closed(E_t, Sn_t, k_t) / direct - 1) < 1e-7
    electronic = quad(lambda E: k_t * np.sqrt(E) / (Sn_t + k_t * np.sqrt(E)),
                      0, E_t, epsabs=1e-12, epsrel=1e-10, limit=300)[0]
    balance = E_t - Sn_t * path_closed(E_t, Sn_t, k_t)
    assert abs(balance - electronic) < 1e-6 * E_t

Sn, k, E0 = 0.22, 0.05, 50.0
# equation of motion: distance travelled while the energy falls to E0/4
reached = lambda x, y: y[0] - E0 / 4
reached.terminal = True
track = solve_ivp(lambda x, y: [-(Sn + k * np.sqrt(y[0]))], (0, 500), [E0],
                  events=reached, rtol=1e-10, atol=1e-12)
x_quarter = track.t_events[0][0]
assert abs(x_quarter - path_closed(E0, Sn, k)
           + path_closed(E0 / 4, Sn, k)) < 1e-5

# weak electronic stopping: third-order remainder of the expansion is 2/5
s_small = 0.01
scaled = path_quadrature(1.0, lambda E: 1 + s_small * np.sqrt(E))
third = (1 - 2 * s_small / 3 + s_small**2 / 2 - scaled) / s_small**3
assert abs(third - 0.4) < 0.01

# strong electronic stopping: shortening -> (Sn/k^2) ln(E0/Ex); here Sn=k=Ex=1
E_large = 1e6
shortening = quad(lambda w: np.exp(w) * (np.exp(-w / 2)
                  - 1 / (1 + np.exp(w / 2))), -36, np.log(E_large),
                  epsabs=1e-10, limit=400)[0]
assert abs(shortening - np.log(E_large)) < 3e-3


# ---------- random collisions with the same mean stopping ----------
def cos_deflection(tau, mu):
    """Cosine of the ion's laboratory deflection for energy fraction tau lost."""
    return (1 - (1 + mu) * tau / 2) / np.sqrt(1 - tau)


nodes, weights = np.polynomial.legendre.leggauss(120)
nodes, weights = (nodes + 1) / 2, weights / 2


def collision_moments(E0, Sn, k, mu, terms=14):
    """Mean path, path standard deviation and mean depth (unbounded target)."""
    gamma = 4 * mu / (1 + mu)**2
    tau = gamma * nodes**2
    powers = np.arange(2, 2 + terms)
    v = (1 - np.cos(np.pi * (np.arange(50) + 0.5) / 50)) / 2   # sqrt(E/E0)

    def operator(cosine):
        loss = np.array([np.sum(weights * 2 * (1 - cosine * (1 - tau)**(j / 2))
                                / nodes**2) for j in powers])
        return (k * powers / (2 * np.sqrt(E0)) * v[:, None]**(powers - 1)
                + Sn / (2 * gamma * E0) * loss * v[:, None]**(powers - 2))

    straight = operator(1.0)
    ones = np.ones_like(v)
    c_path = np.linalg.lstsq(straight, ones, rcond=None)[0]
    mean_path_v = v[:, None]**powers @ c_path
    c_square = np.linalg.lstsq(straight, 2 * mean_path_v, rcond=None)[0]
    c_depth = np.linalg.lstsq(operator(cos_deflection(tau, mu)), ones,
                              rcond=None)[0]
    mean = c_path.sum()
    return mean, np.sqrt(c_square.sum() - mean**2), c_depth.sum()


def simulate(E0, Sn, k, mu, ions=6000, t_cut=1e-3, seed=7):
    """Direct simulation; transfers below t_cut are treated as continuous."""
    rng = np.random.default_rng(seed)
    gamma = 4 * mu / (1 + mu)**2
    soft = Sn * np.sqrt(t_cut)
    span = t_cut**-0.5 - 1
    energy = np.full(ions, E0)
    path, depth, direction = np.zeros(ions), np.zeros(ions), np.ones(ions)
    live = np.arange(ions)
    while live.size:
        E = energy[live]
        number = rng.exponential(size=live.size)
        step = number * gamma * E / (Sn * span)
        middle = np.maximum(E - 0.5 * step * (soft + k * np.sqrt(E)), 0.5 * E)
        step = number * gamma * middle / (Sn * span)
        E = np.maximum(E - step * (soft + k * np.sqrt(middle)), 1e-9)
        path[live] += step
        depth[live] += step * direction[live]
        t = (t_cut**-0.5 - rng.random(live.size) * span)**-2
        # averaging over azimuth multiplies the mean direction by the cosine
        direction[live] *= (np.exp(-mu / 2 * soft * step / middle)
                            * cos_deflection(gamma * t, mu))
        energy[live] = E * (1 - gamma * t)
        live = live[energy[live] > 1e-3 * E0]
    return path.mean(), path.std(), depth.mean()


# ---------- nitrogen in iron: regime of the parameters ----------
Z1, M1, Z2, M2 = 7, 14.007, 26, 55.845
lattice_nm = 0.287                      # rough bcc cell edge, two atoms per cell
density = 2 / lattice_nm**3
mu = M2 / M1
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0] / 1e3
e2 = hartree * bohr                                        # keV nm
mass_au = M1 * const.atomic_mass / const.m_e
velocity = np.sqrt(2 * E0 / hartree / mass_au)
k_LS = (density * 8 * np.pi * e2 * bohr * Z1**(7 / 6) * Z2
        / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * np.sqrt(2 / (hartree * mass_au)))


def nuclear_ZBL(E):
    a = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)
    eps = a * M2 * E / (Z1 * Z2 * e2 * (M1 + M2))
    reduced = np.log1p(1.1383 * eps) / (
        2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * np.sqrt(eps)))
    return density * 4 * np.pi * a * Z1 * Z2 * e2 * M1 / (M1 + M2) * reduced


# tests of the collision equations
moments = np.array(collision_moments(E0, Sn, k, mu))
assert np.allclose(moments, collision_moments(E0, Sn, k, mu, 11), rtol=1e-4)
sampled = np.array(simulate(E0, Sn, k, mu))
# sampling error about 0.3-1 %, plus the finite step and cut-off
assert np.all(np.abs(sampled / moments - 1) < [0.03, 0.05, 0.03])
heavy = collision_moments(E0, Sn, k, 1e-3)
assert abs(heavy[0] / path_closed(E0, Sn, k) - 1) < 5e-3
assert heavy[1] < 0.05 * heavy[0] and abs(heavy[2] / heavy[0] - 1) < 0.01
assert velocity < Z1**(2 / 3)

# ---------- output ----------
R = path_closed(E0, Sn, k)
R_el = 2 * np.sqrt(E0) / k
s = k * np.sqrt(E0) / Sn
Ex = (Sn / k)**2
print(f"Starting energy E0 = {E0:.0f} keV")
print(f"Nuclear stopping Sn = {Sn:.2f} keV/nm")
print(f"Electronic coefficient k = {k:.2f} keV^0.5/nm")
print(f"sqrt(E0) = {np.sqrt(E0):.4f} keV^0.5")
print(f"Electronic stopping at E0 = {k*np.sqrt(E0):.4f} keV/nm")
print(f"Stopping ratio s = {s:.4f}")
print(f"ln(1+s) = {np.log1p(s):.4f}")
print(f"Crossover energy Ex = {Ex:.2f} keV")
print(f"Purely electronic path = {R_el:.1f} nm")
print(f"Purely nuclear path = {E0/Sn:.1f} nm")
print(f"Prefactor 2Sn/k^2 = {2*Sn/k**2:.1f} nm")
print(f"Logarithmic correction = {R-R_el:.1f} nm")
print(f"Path length R = {R:.1f} nm = {R/1e3:.4f} um")
print(f"Ratio R/R_electronic = {R/R_el:.4f}")
print(f"Nuclear energy loss = {Sn*R:.2f} keV")
print(f"Electronic energy loss = {E0-Sn*R:.2f} keV")
print(f"Path until E0/4, equation of motion = {x_quarter:.2f} nm")
print(f"Path until E0/4, closed form = {R-path_closed(E0/4, Sn, k):.2f} nm")
print("Table: E0 (keV), s, electronic path (nm), R (nm), ratio")
for E in (5.0, 10.0, 20.0, 50.0):
    r, re = path_closed(E, Sn, k), 2 * np.sqrt(E) / k
    print(f"  {E:4.0f}  {k*np.sqrt(E)/Sn:.3f}  {re:6.1f}  {r:6.1f}  {r/re:.3f}")
print(f"Third-order coefficient at s = {s_small}: {third:.4f}")
print(f"Shortening at s = 1000, unit Sn/k^2: {shortening:.4f}")
print(f"ln(E0/Ex) at s = 1000: {np.log(E_large):.4f}")
print("Nitrogen in iron, regime and neglected effects:")
print(f"Iron cell edge (rough) = {lattice_nm} nm")
print(f"Atom density = {density:.1f} per nm^3")
print(f"Mass ratio mu = {mu:.3f}, gamma = {4*mu/(1+mu)**2:.3f}")
print(f"Ion velocity at E0 = {velocity:.3f} a.u.")
print(f"Velocity limit Z1^(2/3) = {Z1**(2/3):.2f} a.u.")
print(f"Lindhard-Scharff k = {k_LS:.4f} keV^0.5/nm")
for E in (0.1, 1.0, 10.0, 50.0):
    print(f"ZBL nuclear stopping at {E:g} keV = {nuclear_ZBL(E):.3f} keV/nm")
R_ZBL = path_quadrature(E0, lambda E: nuclear_ZBL(E) + k * np.sqrt(E))
print(f"Path with ZBL nuclear stopping, same k = {R_ZBL:.1f} nm")
print(f"Path with k 20 % lower = {path_closed(E0, Sn, 0.8*k):.1f} nm")
print(f"Path with k 20 % higher = {path_closed(E0, Sn, 1.2*k):.1f} nm")
print(f"Path below 0.1 keV for constant Sn = {path_closed(0.1, Sn, k):.2f} nm")
print(f"Random collisions, mean path = {moments[0]:.1f} nm")
print(f"Random collisions, path std. deviation = {moments[1]:.1f} nm")
print(f"Random collisions, mean depth = {moments[2]:.1f} nm")
print(f"Mean depth / closed-form path = {moments[2]/R:.3f}")
print(f"Simulation: path {sampled[0]:.1f}, std. deviation {sampled[1]:.1f}, "
      f"depth {sampled[2]:.1f} nm")
print(f"Heavy-ion limit (mu = 0.001), mean path = {heavy[0]:.2f} nm")
print("OK")
```

It prints:

```
Starting energy E0 = 50 keV
Nuclear stopping Sn = 0.22 keV/nm
Electronic coefficient k = 0.05 keV^0.5/nm
sqrt(E0) = 7.0711 keV^0.5
Electronic stopping at E0 = 0.3536 keV/nm
Stopping ratio s = 1.6071
ln(1+s) = 0.9582
Crossover energy Ex = 19.36 keV
Purely electronic path = 282.8 nm
Purely nuclear path = 227.3 nm
Prefactor 2Sn/k^2 = 176.0 nm
Logarithmic correction = -168.6 nm
Path length R = 114.2 nm = 0.1142 um
Ratio R/R_electronic = 0.4037
Nuclear energy loss = 25.12 keV
Electronic energy loss = 24.88 keV
Path until E0/4, equation of motion = 76.57 nm
Path until E0/4, closed form = 76.57 nm
Table: E0 (keV), s, electronic path (nm), R (nm), ratio
     5  0.508    89.4    17.1  0.191
    10  0.719   126.5    31.2  0.246
    20  1.016   178.9    55.5  0.310
    50  1.607   282.8   114.2  0.404
Third-order coefficient at s = 0.01: 0.3967
Shortening at s = 1000, unit Sn/k^2: 13.8175
ln(E0/Ex) at s = 1000: 13.8155
Nitrogen in iron, regime and neglected effects:
Iron cell edge (rough) = 0.287 nm
Atom density = 84.6 per nm^3
Mass ratio mu = 3.987, gamma = 0.641
Ion velocity at E0 = 0.379 a.u.
Velocity limit Z1^(2/3) = 3.66 a.u.
Lindhard-Scharff k = 0.0499 keV^0.5/nm
ZBL nuclear stopping at 0.1 keV = 0.078 keV/nm
ZBL nuclear stopping at 1 keV = 0.183 keV/nm
ZBL nuclear stopping at 10 keV = 0.250 keV/nm
ZBL nuclear stopping at 50 keV = 0.186 keV/nm
Path with ZBL nuclear stopping, same k = 116.5 nm
Path with k 20 % lower = 126.2 nm
Path with k 20 % higher = 104.4 nm
Path below 0.1 keV for constant Sn = 0.43 nm
Random collisions, mean path = 112.5 nm
Random collisions, path std. deviation = 23.9 nm
Random collisions, mean depth = 56.4 nm
Mean depth / closed-form path = 0.494
Simulation: path 112.8, std. deviation 23.6, depth 56.6 nm
Heavy-ion limit (mu = 0.001), mean path = 114.19 nm
OK
```
